# Boundary slopes in a ternary chemical potential diagram

## 1. Premises and conventions

- Components A, B, C. Temperature $T$ and the total pressure on the solids are constant.
- Compound $i$ containing C is written per C atom as $\mathrm{A}_{a_i}\mathrm{B}_{b_i}\mathrm{C}$. It is a line compound: $a_i$ and $b_i$ are fixed numbers. Pure C has $a=b=0$. Different compounds have different pairs $(a,b)$.
- $g_i$ is the Gibbs energy of formation of compound $i$ per C atom, from chosen reference states of A, B and C. At constant $T$ and pressure it is a constant.
- A phase without C is written $\mathrm{A}_p\mathrm{B}_q$, with Gibbs energy of formation $h$ per formula unit.
- $\mu_A,\mu_B,\mu_C$ are chemical potentials per atom, counted from the same reference states.
- Interfaces and strain contribute no energy.
- No four phases coexist at the chosen $T$ and pressure.

The diagram has $\mu_A$ on the horizontal axis and $\mu_B$ on the vertical axis, with equal scales. Compositions are drawn in a plane with $a$ horizontal and $b$ vertical, also with equal scales.

## 2. Which compound is stable at given $\mu_A,\mu_B$

Reservoirs fix $\mu_A$ and $\mu_B$; the number $N_C$ of C atoms is fixed. Equilibrium then minimises
$$\Omega = G-\mu_A N_A-\mu_B N_B .$$

Let $n_i\ge 0$ C atoms sit in compound $i$, with $\sum_i n_i=N_C$. These compounds contain $N_A=\sum_i n_i a_i$ and $N_B=\sum_i n_i b_i$ atoms, and $G=\sum_i n_i g_i$. Hence
$$\Omega=\sum_i n_i\varphi_i,\qquad \varphi_i=g_i-a_i\mu_A-b_i\mu_B .$$

Since $\varphi_i\ge\varphi_{\min}$ for each $i$,
$$\Omega\ge N_C\,\varphi_{\min},$$
with equality when all C atoms sit in compounds that have $\varphi_i=\varphi_{\min}$. The compound with the lowest $\varphi$ is therefore stable. Differentiating the minimum with respect to $N_C$ gives
$$\mu_C=\varphi_{\min}.$$

A C-free phase in amount $m\ge0$ adds $m(h-p\mu_A-q\mu_B)$ to $\Omega$. If the bracket were negative, $\Omega$ would fall without bound as $m$ grows. Equilibrium thus requires
$$p\mu_A+q\mu_B\le h ,$$
and the C-free phase can be present when equality holds.

## 3. The slope

Take two compounds $\mathrm{A}_a\mathrm{B}_b\mathrm{C}$ and $\mathrm{A}_{a'}\mathrm{B}_{b'}\mathrm{C}$. Both can be present only when $\varphi=\varphi'$:
$$g-a\mu_A-b\mu_B=g'-a'\mu_A-b'\mu_B .$$
Collecting terms,
$$(a-a')\mu_A+(b-b')\mu_B=g-g' .$$

The coefficients and the right side are constants, and the coefficients do not both vanish. This is a straight line. A displacement along it obeys
$$(a-a')\,d\mu_A+(b-b')\,d\mu_B=0 ,$$
so that for $b\ne b'$
$$\boxed{\;\frac{d\mu_B}{d\mu_A}=-\frac{a-a'}{b-b'}\;}$$

For $b=b'$ the displacement has $d\mu_A=0$, and the line is vertical.

**Normal.** The displacement equation is a vanishing scalar product of $(d\mu_A,d\mu_B)$ with
$$\mathbf d=(a-a',\,b-b').$$
The boundary is normal to the composition difference.

**Sides.** From the definition of $\varphi$,
$$\varphi-\varphi'=(g-g')-\mathbf d\cdot(\mu_A,\mu_B).$$
A step along $+\mathbf d$ lowers $\varphi-\varphi'$, so the unprimed compound lies on the side to which $\mathbf d$ points.

**Role of the energies.** The difference $g-g'$ shifts the line parallel to itself. The slope follows from the formulas of the two compounds.

## 4. One notation for all phases

Give each phase $k$ a composition vector $\mathbf w_k$ and an energy $e_k$:

- compound with C: $\mathbf w=(a,b,1)$, $e=g$;
- phase without C: $\mathbf w=(p,q,0)$, $e=h$.

With $\boldsymbol\mu=(\mu_A,\mu_B,\mu_C)$ define the slack
$$\sigma_k=e_k-\mathbf w_k\cdot\boldsymbol\mu .$$

For a compound with C, $\sigma_k=\varphi_k-\mu_C$. For a C-free phase, $\sigma_k=h-p\mu_A-q\mu_B$. The conditions of section 2 become
$$\sigma_k\ge0\ \text{ for all phases},\qquad \sigma_k=0\ \text{ for phases present.}$$

Dividing $\mathbf w_k$ by the sum of its components gives the mole fractions of the Gibbs triangle. The divisor is positive, so the sign of $\det(\mathbf w_1,\mathbf w_2,\mathbf w_k)$ tells on which side of the line through phases 1 and 2 phase $k$ lies in that triangle.

## 5. A three-phase triangle becomes a point

Let phases 1, 2, 3 coexist at the corners of a triangle with nonzero area. Then $\mathbf w_1,\mathbf w_2,\mathbf w_3$ are linearly independent, and the three equations
$$\mathbf w_i\cdot\boldsymbol\mu=e_i,\qquad i=1,2,3,$$
have one solution $\boldsymbol\mu$. Its first two components are one point of the diagram.

**Explicit form for three compounds with C.** Subtracting the third equation from the first two eliminates $\mu_C$:
$$(a_1-a_3)\mu_A+(b_1-b_3)\mu_B=g_1-g_3,$$
$$(a_2-a_3)\mu_A+(b_2-b_3)\mu_B=g_2-g_3 .$$
The determinant is
$$D=(a_1-a_3)(b_2-b_3)-(a_2-a_3)(b_1-b_3),$$
twice the signed area of the triangle in the $(a,b)$ plane. Cramer's rule gives
$$\mu_A=\frac{(g_1-g_3)(b_2-b_3)-(g_2-g_3)(b_1-b_3)}{D},$$
$$\mu_B=\frac{(a_1-a_3)(g_2-g_3)-(a_2-a_3)(g_1-g_3)}{D}.$$

**The point belongs to the equilibrium diagram.** It remains to show $\sigma_k\ge0$ for every other phase $k$. Expand its composition in the three independent vectors:
$$\mathbf w_k=\sum_{i=1}^{3}c_i\mathbf w_i .$$
Inside the triangle all three phases are present in positive amounts. A small amount $\varepsilon>0$ of phase $k$ can then form by consuming $\varepsilon c_i$ of each phase $i$; a negative $c_i$ means that phase $i$ grows. The atoms balance. Since the three-phase mixture minimises $G$ at its overall composition,
$$\varepsilon\Big(e_k-\sum_i c_i e_i\Big)\ge0 .$$
Inserting $e_i=\mathbf w_i\cdot\boldsymbol\mu$ turns the sum into $\mathbf w_k\cdot\boldsymbol\mu$. Hence $\sigma_k\ge0$.

## 6. A tie line becomes a boundary

Let phases 1 and 2 be joined by a tie line. The conditions $\sigma_1=\sigma_2=0$ leave one free direction of $\boldsymbol\mu$, the one perpendicular to both composition vectors:
$$\boldsymbol\tau=\mathbf w_1\times\mathbf w_2 .$$

**Two compounds with C.**
$$\boldsymbol\tau=(b_1-b_2,\;a_2-a_1,\;a_1b_2-a_2b_1).$$
The first two components reproduce the slope $-(a_1-a_2)/(b_1-b_2)$.

**One compound with C, one phase without.** With $\mathbf w_2=(p,q,0)$,
$$\boldsymbol\tau=(-q,\;p,\;a_1q-b_1p).$$
The boundary is normal to $(p,q)$. Adding $m$ formula units of $\mathrm{A}_p\mathrm{B}_q$ per C atom moves the overall composition from $(a_1,b_1)$ to $(a_1+mp,\,b_1+mq)$. The tie line is thus a ray along $(p,q)$ in the $(a,b)$ plane, and the boundary is again normal to it.

**Two phases without C.** The first two components of $\boldsymbol\tau$ vanish. This tie line, on the A–B edge of the Gibbs triangle, becomes a point, and $\mu_C$ is the free variable.

**Ends of the boundary.** Let at least one of phases 1 and 2 contain C, and let triangles 1-2-3 and 1-2-4 adjoin the tie line on opposite sides. Start at the point of triangle 1-2-3 and move to $\boldsymbol\mu(s)=\boldsymbol\mu(0)+s\boldsymbol\tau$. Each slack changes linearly:
$$\sigma_k(s)=\sigma_k(0)-s\,D_k,\qquad D_k=\det(\mathbf w_1,\mathbf w_2,\mathbf w_k).$$

1. Number phases 1 and 2 so that $D_3<0$. As phase 4 lies on the other side, $D_4>0$.
2. $\sigma_3(0)=0$, so $\sigma_3(s)=s|D_3|$. This is negative for $s<0$, and the boundary stops at $s=0$.
3. $\sigma_4(0)>0$, because four phases do not coexist. $\sigma_4$ reaches zero at $s_4=\sigma_4(0)/D_4>0$ and is negative beyond. The boundary stops there, at the point of triangle 1-2-4.
4. At both ends every slack is nonnegative (section 5). A linear function that is nonnegative at both ends of an interval is nonnegative within it.

The boundary is the straight segment between the points of the two adjoining triangles. For a tie line on an edge of the Gibbs triangle that contains C, no phase lies beyond the edge. All nonzero $D_k$ then have one sign, so no slack decreases in one of the two directions, and the boundary is a ray from the point of its single triangle.

## 7. Illustration: ZrO₂ and ZrSi₂ per Zr atom

Set A = O, B = Si, C = Zr. Per Zr atom, ZrO₂ has $(a,b)=(2,0)$ and ZrSi₂ has $(a',b')=(0,2)$. Therefore
$$\frac{d\mu_{Si}}{d\mu_O}=-\frac{2-0}{0-2}=+1,\qquad \mathbf d=(2,-2).$$
ZrO₂ lies on the side of higher $\mu_O$ and lower $\mu_{Si}$.

**Model for the position.** The temperature is 1000 K. References are solid Zr, solid Si and ½ O₂ gas at $T$ and standard pressure $p^\circ$. The model contains the solids of the table as line compounds. The formation energies of its five compounds are assumed, so the positions below are the model's. The energy is per Zr atom, or per formula unit for Si and SiO₂.

| Phase | $(a,b)$ or $(p,q)$ | Energy (eV) |
|---|---|---|
| Zr | (0, 0) | 0 (reference) |
| ZrO₂ | (2, 0) | −9.4 (assumed) |
| ZrSi₂ | (0, 2) | −1.7 (assumed) |
| ZrSi | (0, 1) | −1.5 (assumed) |
| ZrSiO₄ | (4, 1) | −17.0 (assumed) |
| Si | (0, 1), no Zr | 0 (reference) |
| SiO₂ | (2, 1), no Zr | −7.5 (assumed) |

**Line.** Equating $\varphi$ for the two compounds,
$$g_{ZrO_2}-2\mu_O=g_{ZrSi_2}-2\mu_{Si}\;\Rightarrow\;\mu_{Si}=\mu_O+\tfrac12\,(g_{ZrSi_2}-g_{ZrO_2}).$$

**End P, with Si.** Solid silicon sets $\mu_{Si}=0$, and
$$\mu_O=\tfrac12\,(g_{ZrO_2}-g_{ZrSi_2}),$$
which is −3.85 eV.

**End Q, with ZrSi.** Equating $\varphi$ for ZrSi₂ and ZrSi gives $\mu_{Si}=g_{ZrSi_2}-g_{ZrSi}$, which is −0.200 eV. The line then gives $\mu_O$ = −4.05 eV.

**Point R, on the Si limit.** At $\mu_{Si}=0$, ZrO₂ and ZrSiO₄ have equal $\varphi$ when
$$g_{ZrO_2}-2\mu_O=g_{ZrSiO_4}-4\mu_O\;\Rightarrow\;\mu_O=\tfrac12\,(g_{ZrSiO_4}-g_{ZrO_2}),$$
which is −3.80 eV.

**Check against all phases.** Entries are $\varphi$ for phases with Zr and $h-p\mu_O-q\mu_{Si}$ for phases without Zr, in eV.

| Phase | P | Q | R |
|---|---|---|---|
| Zr | 0 | 0 | 0 |
| ZrO₂ | -1.70 | -1.30 | -1.80 |
| ZrSi₂ | -1.70 | -1.30 | -1.70 |
| ZrSi | -1.50 | -1.30 | -1.50 |
| ZrSiO₄ | -1.60 | -0.60 | -1.80 |
| Si | 0 | 0.20 | 0 |
| SiO₂ | 0.20 | 0.80 | 0.10 |

In each column the coexisting Zr compounds share the lowest $\varphi$, and no entry for Si or SiO₂ is negative. P, Q and R are equilibrium points of the model.

**Reading the diagram.**

- The tie line ZrO₂–ZrSi₂ has become the segment QP. Both coordinates rise by 0.200 eV from Q to P, in agreement with the slope $+1$.
- The triangle ZrO₂–ZrSi₂–ZrSi has become the point Q. Three boundaries meet there: ZrO₂/ZrSi₂ with slope 1, ZrO₂/ZrSi with slope $-(2-0)/(0-1)=2$, and ZrSi₂/ZrSi with slope 0.
- The tie line ZrO₂–Si has become the horizontal segment PR on $\mu_{Si}=0$, normal to $(p,q)=(0,1)$. In the model a ZrO₂ film on Si is in equilibrium with it over this segment, whose width in $\mu_O$ is 0.0500 eV.

**Oxygen pressure.** For ideal O₂ gas,
$$\mu_O=\tfrac12 k_BT\ln\frac{p}{p^\circ}\;\Rightarrow\;\frac{p}{p^\circ}=\exp\!\frac{2\mu_O}{k_BT}.$$
At P the model gives $p/p^\circ$ = 1.56 × 10⁻³⁹. With Si present, a lower oxygen pressure turns ZrO₂ into ZrSi₂ by
$$\mathrm{ZrO_2+2\,Si\rightarrow ZrSi_2+O_2}.$$
At Q the ratio $p/p^\circ$ is 1.51 × 10⁻⁴¹. Since $\mu_O$ and $\mu_{Si}$ change equally along QP, the equilibrium pressure varies as $\exp(2\mu_{Si}/k_BT)$; from Q to P it rises by a factor of 104.